# Bistable bow of a thinned wafer

Dear colleague,

Thinning carries your wafer from one saddle shape to two stable, nearly cylindrical ones. One number, $\lambda$, locates the change.

**Model.** Take an isotropic, weightless, free disc of radius $R$, thickness $h$, modulus $E$ and Poisson ratio $\nu$ ($0\le\nu\le 1/2$), with small slopes. Once the mean stress is compensated, the films act as line forces $+f$ along $x$ and $-f$ along $y$ at the front surface (tension positive, deflection $w$ positive towards the front). Film stiffness is ignored. The moments $\pm fh/2$ give the linear curvatures $\pm k_0$, with
$$k_0=\frac{6(1+\nu)f}{Eh^2}.$$

Assume uniform curvatures, $w=(ax^2-by^2)/2$. The Gaussian curvature $K=-ab$ requires a stress function with $\nabla^4\phi=-EhK$ and $\phi=\phi'=0$ at the rim, so $\phi=-EhK(R^2-r^2)^2/64$. Its mean stretching energy per area is $EhR^4K^2/384$. With $D=Eh^3/[12(1-\nu^2)]$, the total is
$$U=\tfrac D2\left[(a-k_0)^2+(k_0-b)^2+2\nu(a-k_0)(k_0-b)\right]+\tfrac{EhR^4}{384}a^2b^2.$$

**Scaling.** $E$ is a common factor at fixed $k_0$. Measuring curvature in $h/R^2$ leaves $k_0R^2/h$ and $\nu$. Define $k_c=4h/(R^2\sqrt{1-\nu})$. Equilibrium reads
$$a-\nu b+(1+\nu)ab^2/k_c^2=(1-\nu)k_0,$$
and the same with $a$ and $b$ exchanged. Subtraction gives $(a-b)(1-ab/k_c^2)=0$.

- **Saddle**, $a=b=k$: $k+\frac{1+\nu}{1-\nu}\frac{k^3}{k_c^2}=k_0$. Its stiffness against $a-b$ is $D(1+\nu)(1-k^2/k_c^2)$, which vanishes at $k=k_c$, where $k_0=k_{0c}=8h/[R^2(1-\nu)^{3/2}]$.
- **Pair**, $ab=k_c^2$: then $a+b=(1-\nu)k_0$, so with $\lambda=k_0/k_{0c}$
$$\frac{a,b}{k_c}=\lambda\pm\sqrt{\lambda^2-1},\qquad \lambda=\frac{3(1+\nu)(1-\nu)^{3/2}fR^2}{4Eh^3}.$$

The pair exists for $\lambda>1$. Its Hessian determinant, $D^2(1+\nu)(a-b)^2/k_c^2$, is positive, as are the diagonal entries. A twist $t$ (adding $txy$ to $w$) has stiffness $2D[(1-\nu)+(1+\nu)ab/k_c^2]>0$. Both states are therefore stable within the model; exchanging $a$ and $b$ turns one into the other.

**Limits.**

| Regime | Reached by | Stable shape |
|---|---|---|
| $\lambda\to0$ | small $f,R$; large $E,h$ | $a=b\simeq k_0\left[1-\frac{(1+\nu)R^4k_0^2}{16h^2}\right]$ |
| $\lambda\to\infty$ | large $f,R$; small $E,h$ | $a\simeq(1-\nu)k_0\left[1-\frac1{4\lambda^2}\right]$, $b\simeq\frac{k_c}{2\lambda}\left[1+\frac1{4\lambda^2}\right]$ |

The table lists one of the two states at large $\lambda$. Poisson's ratio also shifts the critical force $f_c=f/\lambda$:
$$f_c\simeq\frac{4Eh^3}{3R^2}\left(1+\frac\nu2\right)\ (\nu\to0),\qquad f_c\simeq\frac{16\sqrt2\,Eh^3}{9R^2}\left[1-\frac73\left(\frac12-\nu\right)\right]\ (\nu\to\tfrac12).$$

**Crossovers.** The small-$\lambda$ correction formally reaches one at $\lambda_1=\sqrt{(1-\nu)^3/[4(1+\nu)]}$. Bistability starts at $\lambda=1$. I call the shape nearly cylindrical from $a/b=10$, which is $\lambda_{10}=11/(2\sqrt{10})$. At fixed $f$, each threshold lies at $h\propto\lambda^{-1/3}$.

**Your wafer.** For diameter 300 mm and $h=$ 100 µm, I assume $E=$ 160 GPa, $\nu=$ 0.25 and a residual $f=$ 40 N/m, unchanged by thinning from an assumed 775 µm.

| Event during thinning | $\lambda$ | $h$ (µm) |
|---|---|---|
| start | 0.00736 | 775 |
| linear estimate lost | 0.290 | 228 |
| bistability | 1 | 151 |
| nearly cylindrical | 1.74 | 125 |
| final | 3.43 | 100 |

At the final thickness $f_c=$ 11.7 N/m. One stable state rises 1.55 mm at the rim along $x$ and falls 34.5 µm along $y$; the other falls 1.55 mm along $y$ and rises 34.5 µm along $x$. These values belong to the assumed model. To restore a single shape at this thickness, bring the residual $f$ below $f_c$.